# Empty slabs under a small gate: Poisson statistics of trap-assisted tunnelling: a numerical check

```python
# Result under test: independently scattered traps of mean density n leave a slab
# of volume V = L^2 t empty with probability exp(-n V); for n = 1e18 cm^-3,
# L = 50 nm, t = 0.2 nm this is about 61 percent.
# The slab is centred where two-step tunnelling through one trap is fastest.
# Symbols: d film thickness, kappa amplitude decay constant, x trap depth,
# c filling rate, e emptying rate (both in units of the attempt rate),
# R = steady current through one trap, R_max = its largest value.
# Lengths in nm, energies in eV unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(12345)

# Inputs: the posed problem, then rough values for a model oxide gate film whose
# trap level is assumed to lie between the Fermi levels of silicon and gate
density_cm3 = 1e18
gate_side = 50.0
slab = 0.2
film = 4.0
mass_ratio = 0.2
trap_depth = 1.5
bias = 0.5
temperature = 300.0
site_density_cm3 = 4e22      # rough oxygen-site density
sheet_density_cm2 = 1e13     # rough electron density at the silicon surface
optical_permittivity = 4.0   # rough
breakdown_MV_cm = 4.0        # rough
prefactor_ratio = 100.0

density = density_cm3 * 1e-21
area = gate_side**2
volume = area * slab
mean_number = density * volume
p_empty = np.exp(-mean_number)
p_one = mean_number * p_empty
p_more = 1 - p_empty - p_one
kappa = np.sqrt(2 * mass_ratio * const.m_e * trap_depth * const.e) / const.hbar * 1e-9


def trap_current(x, ratio=1.0):
    """Solve the two-state master equation; ratio multiplies the filling rate."""
    c = ratio * np.exp(-2 * kappa * x)
    e = np.exp(-2 * kappa * (film - x))
    p_vacant, p_filled = np.linalg.solve([[-c, e], [1.0, 1.0]], [0.0, 1.0])
    return e * p_filled


def best_depth(ratio=1.0):
    found = minimize_scalar(lambda x: -np.log(trap_current(x, ratio)),
                            bounds=(0.01, film - 0.01), method="bounded",
                            options={"xatol": 1e-8})
    return found.x


# Single-trap rate: optimum, peak, profile, half-maximum width
optimum = best_depth()
assert abs(optimum - film / 2) < 1e-4
peak = 0.5 * np.exp(-kappa * film)
assert abs(trap_current(optimum) / peak - 1) < 1e-8
for u in (-1.3, -0.4, 0.1, 0.9):
    profile = 1 / np.cosh(2 * kappa * u)
    assert abs(trap_current(film / 2 + u) / peak / profile - 1) < 1e-8
face_rate = trap_current(film / 2 + slab / 2) / peak
half_width = np.arccosh(2) / kappa
half_point = brentq(lambda u: trap_current(film / 2 + u) / peak - 0.5, 0, 1.5)
assert abs(2 * half_point - half_width) < 1e-7
shift_prefactor = np.log(prefactor_ratio) / (4 * kappa)
assert abs(best_depth(prefactor_ratio) - film / 2 - shift_prefactor) < 1e-4


# Integrated profile and mean currents in units of R_max
def profile_integral(a):
    return 2 / kappa * np.arctan(np.tanh(kappa * a))


for a in (slab / 2, film / 2):
    numeric = quad(lambda u: trap_current(film / 2 + u) / peak, -a, a)[0]
    assert abs(numeric - profile_integral(a)) < 1e-7
current_all = density * area * profile_integral(film / 2)
current_empty = current_all - density * area * profile_integral(slab / 2)

# Wafer experiment: a fixed number of traps thrown uniformly over many gates
gates_per_side = 400
gates = gates_per_side**2


def throw(count):
    ix = (rng.random(count) * gates_per_side).astype(int)
    iy = (rng.random(count) * gates_per_side).astype(int)
    return ix * gates_per_side + iy, rng.random(count) * film


def counts_in_window(gate, depth, width):
    inside = np.abs(depth - film / 2) < width / 2
    return np.bincount(gate[inside], minlength=gates)


def agrees(sampled, expected):
    return abs(sampled - expected) < 5 * np.sqrt(expected * (1 - expected) / gates)


traps_total = int(round(density * area * film * gates))
gate, depth = throw(traps_total)
counts = counts_in_window(gate, depth, slab)
sample_empty = np.mean(counts == 0)
assert agrees(sample_empty, p_empty)
assert agrees(np.mean(counts == 1), p_one)
assert agrees(np.mean(counts > 1), p_more)
assert round(100 * p_empty) == 61

p_half_empty = np.exp(-density * area * half_width)
assert agrees(np.mean(counts_in_window(gate, depth, half_width) == 0), p_half_empty)

# An equally thick slab elsewhere in the film is empty equally often
moved = np.abs(depth - (film / 2 + shift_prefactor)) < slab / 2
assert agrees(np.mean(np.bincount(gate[moved], minlength=gates) == 0), p_empty)

# Current summed over independent traps, using the rates c and e directly
fill = np.exp(-2 * kappa * depth)
drain = np.exp(-2 * kappa * (film - depth))
device_current = np.bincount(gate, weights=fill * drain / (fill + drain) / peak,
                             minlength=gates)
sample_current_empty = device_current[counts == 0].mean()
assert abs(device_current.mean() / current_all - 1) < 0.015
assert abs(sample_current_empty / current_empty - 1) < 0.02

# Neglected: finite number of sites, here spread evenly in depth (amorphous film);
# in a crystal the sites lie in planes, and the effect can be much larger
sites = int(round(site_density_cm3 * 1e-21 * volume))
p_sites = (1 - mean_number / sites)**sites
assert abs(p_sites - p_empty) < 1e-4

# Neglected: traps created in coincident pairs (half as many positions)
p_pairs = np.exp(-mean_number / 2)
pair_gate, pair_depth = throw(traps_total // 2)
assert agrees(np.mean(counts_in_window(pair_gate, pair_depth, slab) == 0), p_pairs)

# Neglected: bias tilts the barrier; this moves the optimum if the trap level
# matches the energy of the tunnelling electron at every depth, as assumed here
field_MV_cm = bias / film * 10


def log_waiting_time(x):
    def decay(s):
        return kappa * np.sqrt(1 - bias * s / film / trap_depth)
    return np.logaddexp(2 * quad(decay, 0, x)[0], 2 * quad(decay, x, film)[0])


tilted = minimize_scalar(log_waiting_time, bounds=(0.5, 3.5), method="bounded",
                         options={"xatol": 1e-8}).x
middle_barrier = ((trap_depth**1.5 + (trap_depth - bias)**1.5) / 2)**(2 / 3)
tilted_formula = (trap_depth - middle_barrier) * film / bias
assert abs(tilted - tilted_formula) < 1e-4

# Neglected: two-trap chains with all three hops shorter than half the film
reach = film / 2
pair_measure = np.pi * reach**4 / 4
draws = 1000000
z1 = rng.random(draws) * reach
z2 = reach + rng.random(draws) * reach
dx, dy = (2 * rng.random((2, draws)) - 1) * reach
hit = dx**2 + dy**2 + (z2 - z1)**2 < reach**2
assert abs(hit.mean() * reach**2 * (2 * reach)**2 / pair_measure - 1) < 0.015
chains = density**2 * area * pair_measure

# Neglected: direct tunnelling and thermal emission, against one optimal trap
electrons = sheet_density_cm2 * 1e-14 * area
direct_ratio = electrons * np.exp(-2 * kappa * film) / peak
kT = const.k * temperature / const.e
lowering = np.sqrt(const.e * field_MV_cm * 1e8
                   / (np.pi * const.epsilon_0 * optical_permittivity))
thermal_ratio = np.exp(-(trap_depth - lowering) / kT) / peak

print(f"trap density: {density_cm3:.1e} cm^-3 = {density:.1e} nm^-3")
print(f"gate side: {gate_side:.0f} nm; slab thickness: {slab:.1f} nm")
print(f"gate area: {area:.0f} nm^2; slab volume: {volume:.0f} nm^3")
print(f"mean number of traps in slab: {mean_number:.3f}")
print(f"probability slab empty: {p_empty:.4f} = {100*p_empty:.1f} percent")
print(f"probability of exactly one trap: {p_one:.4f}")
print(f"probability of two or more traps: {p_more:.4f}")
print(f"wafer experiment, gates: {gates}; traps thrown: {traps_total}")
print(f"wafer experiment, fraction of slabs empty: {sample_empty:.4f}")
print(f"film thickness: {film:.1f} nm; mass: {mass_ratio:.1f} m_e")
print(f"trap depth: {trap_depth:.1f} eV; temperature: {temperature:.0f} K")
print(f"decay constant kappa: {kappa:.3f} nm^-1")
print(f"amplitude decay length 1/kappa: {1/kappa:.3f} nm")
print(f"rate decay length 1/(2 kappa): {1/(2*kappa):.3f} nm")
print(f"optimal trap depth position: {optimum:.3f} nm")
print(f"peak rate / attempt rate: {peak:.2e}")
print(f"rate at slab faces / peak rate: {face_rate:.3f}")
print(f"full width at half peak rate: {half_width:.3f} nm")
print(f"probability half-peak window empty: {p_half_empty:.3f}")
print(f"mean traps in whole film under gate: {density*area*film:.1f}")
print(f"mean current, all devices: {current_all:.3f} R_max")
print(f"mean current, empty-slab devices: {current_empty:.3f} R_max")
print(f"same from wafer experiment: {sample_current_empty:.3f} R_max")
print(f"ratio empty-slab / all devices: {current_empty/current_all:.3f}")
print(f"rough site density: {site_density_cm3:.0e} cm^-3; sites in slab: {sites}")
print(f"change of P0 from finite sites, amorphous film: {p_sites-p_empty:.1e}")
print(f"P0 if traps come in coincident pairs: {p_pairs:.3f}")
for side in (48.0, 52.0):
    print(f"P0 for gate side {side:.0f} nm: {np.exp(-density*side**2*slab):.3f}")
for factor in (0.5, 2.0):
    print(f"P0 for density times {factor:.1f}: {np.exp(-factor*mean_number):.3f}")
print(f"bias: {bias:.1f} V; field: {field_MV_cm:.2f} MV/cm")
print(f"field / rough breakdown field of {breakdown_MV_cm:.0f} MV/cm: "
      f"{field_MV_cm/breakdown_MV_cm:.2f}")
print(f"optimum under bias: {tilted:.3f} nm; shift: {tilted-film/2:.3f} nm")
print(f"shift for prefactor ratio {prefactor_ratio:.0f}: {shift_prefactor:.3f} nm")
print(f"expected fast two-trap chains per device: {chains:.3f}")
print(f"rough surface electron density: {sheet_density_cm2:.0e} cm^-2")
print(f"surface electrons under gate: {electrons:.0f}")
print(f"direct tunnelling / one optimal trap, flat barrier: {direct_ratio:.1e}")
print(f"rough optical permittivity: {optical_permittivity:.0f}")
print(f"thermal energy: {kT:.4f} eV; field lowering: {lowering:.2f} eV")
print(f"thermal emission / one optimal trap: {thermal_ratio:.1e}")
print("tests ok")
```

Printed output:

```
trap density: 1.0e+18 cm^-3 = 1.0e-03 nm^-3
gate side: 50 nm; slab thickness: 0.2 nm
gate area: 2500 nm^2; slab volume: 500 nm^3
mean number of traps in slab: 0.500
probability slab empty: 0.6065 = 60.7 percent
probability of exactly one trap: 0.3033
probability of two or more traps: 0.0902
wafer experiment, gates: 160000; traps thrown: 1600000
wafer experiment, fraction of slabs empty: 0.6075
film thickness: 4.0 nm; mass: 0.2 m_e
trap depth: 1.5 eV; temperature: 300 K
decay constant kappa: 2.806 nm^-1
amplitude decay length 1/kappa: 0.356 nm
rate decay length 1/(2 kappa): 0.178 nm
optimal trap depth position: 2.000 nm
peak rate / attempt rate: 6.67e-06
rate at slab faces / peak rate: 0.861
full width at half peak rate: 0.469 nm
probability half-peak window empty: 0.309
mean traps in whole film under gate: 10.0
mean current, all devices: 1.399 R_max
mean current, empty-slab devices: 0.924 R_max
same from wafer experiment: 0.923 R_max
ratio empty-slab / all devices: 0.660
rough site density: 4e+22 cm^-3; sites in slab: 20000
change of P0 from finite sites, amorphous film: -3.8e-06
P0 if traps come in coincident pairs: 0.779
P0 for gate side 48 nm: 0.631
P0 for gate side 52 nm: 0.582
P0 for density times 0.5: 0.779
P0 for density times 2.0: 0.368
bias: 0.5 V; field: 1.25 MV/cm
field / rough breakdown field of 4 MV/cm: 0.31
optimum under bias: 1.900 nm; shift: -0.100 nm
shift for prefactor ratio 100: 0.410 nm
expected fast two-trap chains per device: 0.031
rough surface electron density: 1e+13 cm^-2
surface electrons under gate: 250
direct tunnelling / one optimal trap, flat barrier: 6.7e-03
rough optical permittivity: 4
thermal energy: 0.0259 eV; field lowering: 0.42 eV
thermal emission / one optimal trap: 1.3e-13
tests ok
```
